# Lateral Decay Length of a Thin Channel on Gated Oxide: test program

```python
"""
Result under test: for a depleted channel on a gated oxide with zero top flux,
the longest lateral decay length L = 1/k obeys
    tan(k*t_s) * tan(k*t_ox) = e_ox/e_s.
t_s, t_ox: channel and oxide thickness (nm); e_s, e_ox: relative permittivities.
The formula is compared with a finite-volume diagonalization across the layers
and with a two-dimensional solution near a metal contact. Air above the channel,
anisotropic permittivity and mobile carriers are then examined.
"""
import numpy as np
import scipy.sparse as sp
from scipy.constants import e, epsilon_0, k as boltzmann
from scipy.linalg import eigvalsh
from scipy.optimize import brentq
from scipy.sparse.linalg import spsolve

t_s, t_ox = 0.65, 10.0
e_s, e_ox = 10.0, 3.9
temperature = 300.0


def line_matrices(nodes, stiffness_coeff, mass_coeff):
    """Finite-volume stiffness matrix and lumped mass on a 1D grid."""
    h = np.diff(nodes)
    link = stiffness_coeff / h
    diagonal = np.zeros(len(nodes))
    diagonal[:-1] += link
    diagonal[1:] += link
    mass = np.zeros(len(nodes))
    mass[:-1] += mass_coeff * h / 2
    mass[1:] += mass_coeff * h / 2
    return sp.diags([diagonal, -link, -link], [0, 1, -1]), mass


def diagonalized_lengths(oxide, e_in=e_s, e_out=e_s, screening=0.0):
    """Two longest decay lengths from the discretized Poisson equation."""
    n_ox, n_ch = 200, 20
    nodes = np.r_[np.linspace(0, oxide, n_ox + 1),
                  np.linspace(oxide, oxide + t_s, n_ch + 1)[1:]]
    normal = np.r_[np.full(n_ox, e_ox), np.full(n_ch, e_out)]
    lateral = np.r_[np.full(n_ox, e_ox), np.full(n_ch, e_in)]
    carriers = np.r_[np.zeros(n_ox), np.full(n_ch, screening)]
    stiffness, mass = line_matrices(nodes, normal, lateral)
    _, carrier_mass = line_matrices(nodes, normal, carriers)
    matrix = (stiffness.toarray() + np.diag(carrier_mass))[1:, 1:]
    scale = 1 / np.sqrt(mass[1:])
    values = eigvalsh(scale[:, None] * matrix * scale[None, :])
    return 1 / np.sqrt(values[:2])


def root_length(oxide, low, high, e_in=e_s, e_out=e_s, screening=0.0):
    """Decay length from the matching condition, written without poles."""
    def mismatch(k):
        q = np.sqrt(complex((e_in * k**2 - screening) / e_out))
        value = (e_out * q * np.sin(q * t_s) * np.sin(k * oxide)
                 - e_ox * k * np.cos(k * oxide) * np.cos(q * t_s))
        return value.real
    return 1 / brentq(mismatch, low, high, xtol=1e-14)


def thin_oxide(oxide):
    return np.sqrt(e_s * t_s * oxide / e_ox)


def thin_channel(oxide):
    return 2 / np.pi * (oxide + e_s * t_s / e_ox)


# Lowest two modes: matching condition against diagonalization
quarter = np.pi / (2 * t_ox)
length = root_length(t_ox, 1e-6, quarter)
second = root_length(t_ox, 2 * quarter, 3 * quarter)
numeric = diagonalized_lengths(t_ox)
assert np.allclose([length, second], numeric, rtol=2e-4)
assert abs(length - 7.4) < 0.05 and abs(thin_oxide(t_ox) - 4.1) < 0.05
product = np.tan(t_s / length) * np.tan(t_ox / length)
assert abs(product - e_ox / e_s) < 1e-8

print(f"Channel: thickness {t_s} nm, permittivity {e_s}")
print(f"Oxide: thickness {t_ox} nm, permittivity {e_ox}")
print(f"Permittivity ratio e_ox/e_s: {e_ox / e_s:.4f}")
print(f"Decay length from root equation: {length:.4f} nm")
print(f"Decay length from diagonalization: {numeric[0]:.4f} nm")
print(f"Root k: {1 / length:.5f} 1/nm")
print(f"t_s/L: {t_s / length:.5f} rad, t_ox/L: {t_ox / length:.5f} rad")
print(f"tan(t_s/L): {np.tan(t_s / length):.5f}")
print(f"tan(t_ox/L): {np.tan(t_ox / length):.4f}")
print(f"Product of tangents: {product:.5f}")
print(f"Lower bound 2*t_ox/pi: {2 * t_ox / np.pi:.4f} nm")
print(f"Thin-oxide estimate: {thin_oxide(t_ox):.4f} nm")
print(f"Exact/thin-oxide ratio: {length / thin_oxide(t_ox):.3f}")
print(f"t_ox/(thin-oxide estimate): {t_ox / thin_oxide(t_ox):.3f} rad")
print(f"Thin-channel formula: {thin_channel(t_ox):.4f} nm")
print(f"Second mode decay length: {second:.3f} nm")
leading = e_s * t_s * t_ox / e_ox
correction = (t_s**2 + t_ox**2) / 3
print(f"L^2 expansion, first term: {leading:.3f} nm^2")
print(f"L^2 expansion, second term: {correction:.3f} nm^2")
print(f"Second/first term: {correction / leading:.3f}")

# Expansion test where the channel permittivity is made very large
large = 4000.0
numeric_large = diagonalized_lengths(t_ox, large, large)[0]
excess = numeric_large**2 - large * t_s * t_ox / e_ox
assert abs(excess / correction - 1) < 0.02

# Bounds and approximate formulas at several oxide thicknesses
print("Oxide nm | exact nm | thin-oxide nm | thin-channel nm")
for oxide in (1.0, 3.0, 10.0, 30.0):
    exact = root_length(oxide, 1e-6, np.pi / (2 * oxide))
    check = diagonalized_lengths(oxide)[0]
    assert abs(check / exact - 1) < 2e-4
    assert check > max(thin_oxide(oxide), 2 * oxide / np.pi)
    assert check < thin_channel(oxide)
    print(f"{oxide:.0f} | {exact:.3f} | {thin_oxide(oxide):.3f}"
          f" | {thin_channel(oxide):.3f}")


def graded(first, ratio, largest, end):
    """Positive grid points with steps growing up to a largest step."""
    points, step = [], first
    position = 0.0
    while position < end:
        position += step
        points.append(position)
        step = min(step * ratio, largest)
    return np.array(points)


def contact_solution(with_air):
    """Mid-channel potential beside a top contact at unit potential."""
    near = graded(0.1, 1.05, 0.5, 60.0)
    far = near[-1] + graded(0.5, 1.08, 1e9, 4000.0)
    left = -graded(0.1, 1.1, 1.0, 60.0)[::-1]
    x = np.r_[left, 0.0, near, far]
    y = np.r_[np.linspace(0, t_ox, 41),
              np.linspace(t_ox, t_ox + t_s, 7)[1:]]
    permittivity = np.r_[np.full(40, e_ox), np.full(6, e_s)]
    top_index = len(y) - 1
    if with_air:
        air = graded(0.12, 1.08, 1e9, 4000.0)
        y = np.r_[y, y[-1] + air]
        permittivity = np.r_[permittivity, np.ones(len(air))]
    ones = np.ones(len(x) - 1)
    stiff_x, mass_x = line_matrices(x, ones, ones)
    stiff_y, mass_y = line_matrices(y, permittivity, permittivity)
    matrix = (sp.kron(stiff_x, sp.diags(mass_y))
              + sp.kron(sp.diags(mass_x), stiff_y)).tocsr()
    metal = np.zeros((len(x), len(y)), dtype=bool)
    metal[x <= 0, top_index:] = True
    fixed = metal.copy()
    fixed[:, 0] = True
    potential = metal.astype(float).ravel()
    free = np.flatnonzero(~fixed.ravel())
    source = -(matrix @ potential)[free]
    potential[free] = spsolve(matrix[free][:, free].tocsc(), source)
    row = potential.reshape(len(x), len(y))[:, top_index - 3]
    return x[x >= 0], row[x >= 0]


# Decay near a contact, and the consequence of open air beside a tall metal.
# The 0.1 nm grid step at the contact edge makes phi/V without top flux
# about 0.6% too large at 20 nm.
x_closed, closed = contact_solution(False)
x_open, opened = contact_solution(True)
v20, v40 = np.interp([20.0, 40.0], x_closed, closed)
fitted = 20.0 / np.log(v20 / v40)
assert abs(fitted / length - 1) < 3e-3
print(f"2D decay length, 20 to 40 nm, no top flux: {fitted:.4f} nm")
print("x nm | phi/V no top flux | phi/V with air")
for distance in (5.0, 10.0, 20.0, 40.0):
    a = np.interp(distance, x_closed, closed)
    b = np.interp(distance, x_open, opened)
    assert b > a
    print(f"{distance:.0f} | {a:.4f} | {b:.4f}")
reach_closed = np.interp(0.1, closed[::-1], x_closed[::-1])
reach_open = np.interp(0.1, opened[::-1], x_open[::-1])
print(f"Distance to phi/V = 0.1, no top flux: {reach_closed:.2f} nm")
print(f"Distance to phi/V = 0.1, with air: {reach_open:.2f} nm")
tail = 2 / (np.pi * 100.0) * (t_ox / e_ox + t_s / (2 * e_s))
tail_numeric = np.interp(100.0, x_open, opened)
assert abs(tail_numeric / tail - 1) < 0.05
print(f"Air tail phi/V at 100 nm, 2D solution: {tail_numeric:.5f}")
print(f"Air tail phi/V at 100 nm, formula: {tail:.5f}")

# Anisotropic channel, rough values for monolayer MoS2
e_in, e_out = 15.0, 6.0


def anisotropic_condition(k):
    return (np.sqrt(e_in * e_out) * np.tan(k * t_s * np.sqrt(e_in / e_out))
            * np.tan(k * t_ox) - e_ox)


anisotropic = 1 / brentq(anisotropic_condition, 1e-6, quarter * (1 - 1e-9))
aniso_numeric = diagonalized_lengths(t_ox, e_in, e_out)[0]
assert abs(anisotropic / aniso_numeric - 1) < 2e-4
print(f"Rough in-plane, out-of-plane permittivity: {e_in}, {e_out}")
print(f"Decay length with these two permittivities: {anisotropic:.3f} nm")

# Linear screening by nondegenerate mobile carriers
thermal_voltage = boltzmann * temperature / e
print(f"Thermal voltage at {temperature:.0f} K: {1e3 * thermal_voltage:.2f} mV")
print("Carrier density cm^-2 | decay length nm")
previous = length
for density in (1e9, 1e10, 1e11, 1e12):
    screening = (e * density * 1e4 / (epsilon_0 * t_s * 1e-9
                 * thermal_voltage)) * 1e-18
    screened = root_length(t_ox, 1e-6, 2 * quarter, screening=screening)
    check = diagonalized_lengths(t_ox, screening=screening)[0]
    assert abs(screened / check - 1) < 3e-4
    assert check < previous
    previous = check
    print(f"{density:.0e} | {screened:.3f}")

print("success")
```

Printed output:

```
Channel: thickness 0.65 nm, permittivity 10.0
Oxide: thickness 10.0 nm, permittivity 3.9
Permittivity ratio e_ox/e_s: 0.3900
Decay length from root equation: 7.4125 nm
Decay length from diagonalization: 7.4125 nm
Root k: 0.13491 1/nm
t_s/L: 0.08769 rad, t_ox/L: 1.34908 rad
tan(t_s/L): 0.08792
tan(t_ox/L): 4.4361
Product of tangents: 0.39000
Lower bound 2*t_ox/pi: 6.3662 nm
Thin-oxide estimate: 4.0825 nm
Exact/thin-oxide ratio: 1.816
t_ox/(thin-oxide estimate): 2.449 rad
Thin-channel formula: 7.4272 nm
Second mode decay length: 2.438 nm
L^2 expansion, first term: 16.667 nm^2
L^2 expansion, second term: 33.474 nm^2
Second/first term: 2.008
Oxide nm | exact nm | thin-oxide nm | thin-channel nm
1 | 1.460 | 1.291 | 1.698
3 | 2.886 | 2.236 | 2.971
10 | 7.412 | 4.082 | 7.427
30 | 20.158 | 7.071 | 20.160
2D decay length, 20 to 40 nm, no top flux: 7.4127 nm
x nm | phi/V no top flux | phi/V with air
5 | 0.4011 | 0.4836
10 | 0.1986 | 0.2922
20 | 0.0511 | 0.1306
40 | 0.0034 | 0.0487
Distance to phi/V = 0.1, no top flux: 15.04 nm
Distance to phi/V = 0.1, with air: 24.17 nm
Air tail phi/V at 100 nm, 2D solution: 0.01685
Air tail phi/V at 100 nm, formula: 0.01653
Rough in-plane, out-of-plane permittivity: 15.0, 6.0
Decay length with these two permittivities: 7.916 nm
Thermal voltage at 300 K: 25.85 mV
Carrier density cm^-2 | decay length nm
1e+09 | 7.353
1e+10 | 6.884
1e+11 | 4.866
1e+12 | 3.399
success
```
